**Opposite ion beams: cancelled drift, unchanged curvature**

The program tests that two equal beams from opposite azimuths remove odd-derivative terms from the linear surface equation and preserve even ones at fixed total flux. Here \(c_{mn}\) multiplies \(\partial_x^m\partial_y^n h\), and \(\sigma(\mathbf k)\) is the complex rate of a surface mode. The program integrates a nonlinear Gaussian erosion law with recoil redistribution and asserts the parity rule through fifth order for beams at 25° and 205°. It also asserts the closed coefficients through third order, the dispersion relation at an oblique test wavevector, and the thin-film limit of viscous flow. In a separate time integration over 300 s, a small ripple grows by a factor of 3.08 with either arrangement. Its crest moves 7.33 nm under one beam and 0.000 nm under two. Beams 90° apart, unequal fluxes, an azimuth error and a tilted target all leave a residual drift. The material parameters are rough values for 1 keV argon on silicon, so the 7.33 nm shift and the 39 nm wavelength are model results. The wavelength depends strongly on the assumed 2 nm film thickness: at 3.6 nm, about as deep as the collision cascade reaches, it would be about 95 nm with the same viscosity.

## Numerical check

```python
"""
Result under test: two equal ion beams from opposite azimuths remove every
odd-derivative term of the linear surface equation and keep every even one at
the value for a single beam with the same total flux.

Surface height h(x, y, t); a mode exp(i k.r) evolves as exp(sigma t).
c_mn multiplies d^m/dx^m d^n/dy^n h in dh/dt; a single beam travels towards +x.
Each ion deposits energy in a Gaussian centred a distance 'depth' along its path,
with widths 'along' and 'across'. Recoils are also shifted forward, and a thin
irradiated film relaxes by viscous flow. Lengths in nm, times in s.
"""
import numpy as np
from math import factorial
from scipy import constants
from scipy.optimize import minimize_scalar

# Rough typical inputs for 1 keV argon ions on silicon
energy_eV = 1000.0
theta_deg = 65.0
flux = 3.0                 # ions / nm^2 / s, normal to the beam
atom_volume = 0.020        # nm^3
sputter_yield = 2.0        # atoms per ion at theta
depth, along, across = 2.5, 1.5, 1.2
recoil_shift = 10.0        # nm, forward shift summed over recoils of one ion
tension = 1.3              # N/m
viscosity = 6.0e8          # Pa s, under the total flux
film = 2.0                 # nm

theta = np.radians(theta_deg)
s, c = np.sin(theta), np.cos(theta)
P = flux * atom_volume * sputter_yield
M = flux * atom_volume * recoil_shift
D = (along * c)**2 + (across * s)**2
mu = depth * s * across**2 / D
w2 = (along * across)**2 / D
surface_density = np.exp(-(depth * c)**2 / (2 * D)) / np.sqrt(2 * np.pi * D)
kernel_scale = P / surface_density / ((2 * np.pi)**1.5 * along * across**2)
capillary_speed = tension / viscosity * 1e9      # nm/s
B = capillary_speed * film**3 / 3                # nm^4/s


def sigma_formula(kx, ky, azimuth=0.0):
    """Closed form for erosion plus recoil redistribution."""
    k = kx * np.cos(azimuth) + ky * np.sin(azimuth)
    q = -kx * np.sin(azimuth) + ky * np.cos(azimuth)
    G = np.exp(-1j * k * mu - k**2 * w2 / 2 - q**2 * across**2 / 2)
    erosion = P / D * (depth * c**2 * (1 - G) - 1j * k * s * across**2 * G)
    return erosion - M * (np.cos(2 * theta) * k**2 + c**2 * q**2)


def monomial(m, n):
    """Surface x^m y^n / (m! n!) with its two slopes."""
    def part(u, p):
        return u**p / factorial(p) if p >= 0 else 0.0 * u
    return lambda x, y: (part(x, m) * part(y, n),
                         part(x, m - 1) * part(y, n),
                         part(x, m) * part(y, n - 1))


def ripple(kx, ky, phase):
    def surface(x, y):
        angle = kx * x + ky * y + phase
        return np.cos(angle), -kx * np.sin(angle), -ky * np.sin(angle)
    return surface


def local_rate(surface, amplitude, azimuth, spacing=0.3):
    """Nonlinear dh/dt at the origin, from the definition, for one full beam."""
    beam = np.array([s * np.cos(azimuth), s * np.sin(azimuth), -c])
    half = int(round(12.0 / spacing))
    line = spacing * np.arange(-half, half + 1)
    X, Y = np.meshgrid(line, line, indexing="ij")
    h, hx, hy = [amplitude * g for g in surface(X, Y)]
    h0, hx0, hy0 = [amplitude * g for g in surface(0.0, 0.0)]
    arriving = beam[0] * hx + beam[1] * hy - beam[2]
    Z = h0 - h
    path = -beam[0] * X - beam[1] * Y + beam[2] * Z
    side2 = X**2 + Y**2 + Z**2 - path**2
    energy = np.exp(-(path - depth)**2 / (2 * along**2) - side2 / (2 * across**2))
    normal_speed = kernel_scale * np.sum(arriving * energy) * spacing**2
    erosion = -np.sqrt(1 + hx0**2 + hy0**2) * normal_speed

    def current(x, y):
        _, gx, gy = surface(x, y)
        normal = np.array([-amplitude * gx, -amplitude * gy, 1.0])
        ions = -(beam @ normal)
        tangent = beam + ions * normal / (normal @ normal)
        return M * ions * tangent
    e = 0.01
    divergence = (current(e, 0.0)[0] - current(-e, 0.0)[0]
                  + current(0.0, e)[1] - current(0.0, -e)[1]) / (2 * e)
    return erosion - divergence


def response(surface, beams, spacing=0.3, amplitude=1e-5):
    """Linear response of dh/dt; beams is a list of (flux fraction, azimuth)."""
    return sum(f * (local_rate(surface, amplitude, az, spacing)
                    - local_rate(surface, -amplitude, az, spacing))
               for f, az in beams) / (2 * amplitude)


single = [(1.0, 0.0)]
double = [(0.5, 0.0), (0.5, np.pi)]

# Flat surface: normalisation and equal mean erosion speed
flat = monomial(0, 0)
v_single = -local_rate(flat, 0.0, 0.0)
v_double = -0.5 * (local_rate(flat, 0.0, 0.0) + local_rate(flat, 0.0, np.pi))
assert abs(v_single - P * c) < 1e-10 and abs(v_double - P * c) < 1e-10

# General claim through fifth order, beams oblique to the axes
tilted_az = np.radians(25.0)
one_oblique = [(1.0, tilted_az)]
two_oblique = [(0.5, tilted_az), (0.5, tilted_az + np.pi)]
largest_odd_single = largest_odd_double = largest_even_change = 0.0
for order in range(1, 6):
    for m in range(order + 1):
        one = response(monomial(m, order - m), one_oblique)
        two = response(monomial(m, order - m), two_oblique)
        if order % 2:
            largest_odd_single = max(largest_odd_single, abs(one))
            largest_odd_double = max(largest_odd_double, abs(two))
        else:
            largest_even_change = max(largest_even_change, abs(two - one))
assert largest_odd_single > 1e-2
assert largest_odd_double < 1e-6 and largest_even_change < 1e-6

# Closed coefficients against the nonlinear integral
m2, m3 = mu**2 + w2, mu**3 + 3 * mu * w2
erosion20 = P / D * (s * across**2 * mu - depth * c**2 * m2 / 2)
erosion02 = -P / D * depth * c**2 * across**2 / 2
closed = {
    (1, 0): P / D * s * across**2 * ((depth * c)**2 / D - 1),
    (2, 0): erosion20 + M * np.cos(2 * theta),
    (0, 2): erosion02 + M * c**2,
    (3, 0): P / D * (depth * c**2 * m3 / 6 - s * across**2 * m2 / 2),
    (1, 2): P / D * across**2 / 2 * (depth * c**2 * mu - s * across**2)}
measured_one, measured_two = {}, {}
for mn, value in closed.items():
    measured_one[mn] = response(monomial(*mn), single)
    measured_two[mn] = response(monomial(*mn), double)
    assert abs(measured_one[mn] - value) < 1e-6
    expected = 0.0 if sum(mn) % 2 else value
    assert abs(measured_two[mn] - expected) < 1e-6
mesh_shift = abs(response(monomial(2, 0), single, 0.2) - measured_one[(2, 0)])
assert mesh_shift < 1e-6


def sigma_measured(kx, ky, beams):
    return (response(ripple(kx, ky, 0.0), beams)
            - 1j * response(ripple(kx, ky, np.pi / 2), beams))


# Dispersion relation at one oblique wavevector; slope differencing in the
# current limits accuracy
for az in (0.0, np.pi, tilted_az):
    assert abs(sigma_measured(0.4, 0.3, [(1.0, az)])
               - sigma_formula(0.4, 0.3, az)) < 2e-6
for f in (0.5, 0.7):
    mixed = sigma_measured(0.4, 0.3, [(f, 0.0), (1 - f, np.pi)])
    base = sigma_formula(0.4, 0.3)
    assert abs(mixed - (base.real + 1j * (2 * f - 1) * base.imag)) < 2e-6


def film_rate(k):
    """Relaxation rate of a viscous film on a rigid base, from Stokes flow."""
    z, S, C = film, np.sinh(k * film), np.cosh(k * film)
    value = np.array([z * S, k * z * C - S])
    first = np.array([S + k * z * C, k**2 * z * S])
    second = np.array([2 * k * C + k**2 * z * S, k**2 * S + k**3 * z * C])
    third = np.array([3 * k**2 * S + k**3 * z * C, 2 * k**3 * C + k**4 * z * S])
    rows = np.array([second + k**2 * value, 3 * first - third / k**2])
    weights = np.linalg.solve(rows, [0.0, -capillary_speed * k**2])
    return weights @ value


k_small = 0.01 / film
assert abs(film_rate(k_small) / (-B * k_small**4) - 1) < 1e-3


def growth(kx, ky=0.0):
    return sigma_formula(kx, ky).real - B * (kx**2 + ky**2)**2


best = minimize_scalar(lambda k: -growth(k), bounds=(0.03, 0.5),
                       method="bounded", options={"xatol": 1e-10})
k_best = best.x
wavelength = 2 * np.pi / k_best
KX, KY = np.meshgrid(np.linspace(0, 1, 201), np.linspace(0, 1, 201))
assert growth(k_best) > 0 and np.max(growth(KX, KY)) <= growth(k_best) + 1e-12
long_wave = 2 * np.pi * np.sqrt(2 * B / -closed[(2, 0)])
phase_speed = -sigma_formula(k_best, 0.0).imag / k_best


def evolve(fraction, duration, steps):
    """Integrate a small periodic ripple in real space; return its gain."""
    n = 64
    dx = wavelength / n
    offsets = np.arange(-int(12 / dx), int(12 / dx) + 1)
    source = (np.arange(n)[:, None] + offsets) % n
    wave = 2 * np.pi * np.fft.fftfreq(n, dx)
    keep = np.abs(wave) < 3.5 * k_best
    X = -offsets * dx

    def velocity(h):
        spectrum = np.fft.fft(h)
        slope = np.fft.ifft(1j * wave * keep * spectrum).real
        Z = h[:, None] - h[source]
        erosion, current = np.zeros(n), np.zeros(n)
        for f, sign in ((fraction, 1), (1 - fraction, -1)):
            ions = c + sign * s * slope
            path = sign * s * X - c * Z
            energy = np.exp(-(path - depth)**2 / (2 * along**2)
                            - (X**2 + Z**2 - path**2) / (2 * across**2))
            erosion += f * np.sum(ions[source] * energy, axis=1)
            current += f * M * ions * (sign * s - ions * slope / (1 + slope**2))
        erosion *= kernel_scale * np.sqrt(2 * np.pi) * across * dx
        local = np.fft.fft(-np.sqrt(1 + slope**2) * erosion)
        total = local - 1j * wave * np.fft.fft(current) - B * wave**4 * spectrum
        return np.fft.ifft(keep * total).real

    start = 1e-3
    h = start * np.cos(k_best * dx * np.arange(n))
    dt = duration / steps
    for _ in range(steps):
        a1 = velocity(h)
        a2 = velocity(h + dt / 2 * a1)
        a3 = velocity(h + dt / 2 * a2)
        a4 = velocity(h + dt * a3)
        h = h + dt / 6 * (a1 + 2 * a2 + 2 * a3 + a4)
    return 2 * np.fft.fft(h)[1] / n / start


duration = 300.0
gain_one = evolve(1.0, duration, 300)
gain_two = evolve(0.5, duration, 300)
time_shift = abs(evolve(1.0, duration, 600) - gain_one)
exponent = sigma_formula(k_best, 0.0) - B * k_best**4
assert abs(exponent.imag * duration) < np.pi
assert abs(gain_one - np.exp(exponent * duration)) < 1e-4
assert abs(gain_two - np.exp(exponent.real * duration)) < 1e-4
assert time_shift < 1e-5
shift_one = -np.angle(gain_one) / k_best
shift_two = -np.angle(gain_two) / k_best

# Control: beams a quarter-turn apart
quarter = [(0.5, 0.0), (0.5, np.pi / 2)]
quarter10 = response(monomial(1, 0), quarter)
quarter20 = response(monomial(2, 0), quarter)
assert abs(quarter10 - closed[(1, 0)] / 2) < 1e-6
assert abs(quarter20 - (closed[(2, 0)] + closed[(0, 2)]) / 2) < 1e-6

# Imperfect opposition
uneven = response(monomial(1, 0), [(0.52, 0.0), (0.48, np.pi)])
assert abs(uneven - 0.04 * closed[(1, 0)]) < 1e-6
error_az = np.radians(2.0)
crooked = [(0.5, 0.0), (0.5, np.pi + error_az)]
crooked_drift = np.hypot(response(monomial(1, 0), crooked),
                         response(monomial(0, 1), crooked))
assert abs(crooked_drift - abs(closed[(1, 0)]) * np.sin(error_az / 2)) < 1e-6
tilt, e = np.tan(np.radians(1.0)), 1e-4
tilt_drift = sum(f * (local_rate(monomial(1, 0), tilt + e, az)
                      - local_rate(monomial(1, 0), tilt - e, az))
                 for f, az in double) / (2 * e)


def finite_amplitude(amplitude, beams):
    """First harmonic of dh/dt per amplitude, without viscous flow."""
    phases = 2 * np.pi * np.arange(16) / 16
    rates = [sum(f * local_rate(ripple(k_best, 0.0, p), amplitude, az)
                 for f, az in beams) for p in phases]
    return 2 / 16 * np.sum(np.array(rates) * np.exp(-1j * phases)) / amplitude


drive_small = sigma_formula(k_best, 0.0).real
drive_large = finite_amplitude(1.0, double)
assert abs(drive_large.imag) < 1e-9
drive_change = drive_large.real / drive_small - 1
shadow_amplitude = c / s / k_best

# Other neglected effects, with rough inputs
cascade_time = 1e-11
overlap = flux * c * np.pi * 9 * np.sqrt(w2) * across * cascade_time
film_ratio = film_rate(k_best) / (-B * k_best**4)
deep = minimize_scalar(lambda k: -(sigma_formula(k, 0.0).real + film_rate(k)),
                       bounds=(0.03, 0.5), method="bounded")
temperature, barrier_eV, prefactor = 300.0, 1.0, 1e11
kT = constants.k * temperature / constants.e
tension_eV = tension / constants.e * 1e-18
thermal_B = (prefactor * np.exp(-barrier_eV / kT) * tension_eV
             * atom_volume**(4 / 3) / kT)
current_density = flux * 1e14 * constants.e * 1e6

print(f"ion energy {energy_eV:.0f} eV, polar angle {theta_deg:.0f} deg")
print(f"total flux {flux:.1f} /nm2/s = {current_density:.1f} uA/cm2")
print(f"atomic volume {atom_volume:.3f} nm3, yield {sputter_yield:.1f}")
print(f"depth a {depth:.1f}, alpha {along:.1f}, beta {across:.1f} nm")
print(f"summed recoil shift {recoil_shift:.1f} nm")
print(f"tension {tension:.1f} N/m, viscosity {viscosity:.1e} Pa s")
print(f"film thickness {film:.1f} nm, B {B:.4f} nm4/s")
print(f"P {P:.4f} nm3/(nm2 s), J*Omega*delta {M:.4f} nm2/s")
print(f"D {D:.4f} nm2, mu {mu:.4f} nm, w^2 {w2:.4f} nm2")
print(f"flat erosion speed: one {v_single:.5f}, two {v_double:.5f} nm/s")
print(f"erosion-only c20 {erosion20:.5f}, c02 {erosion02:.5f} nm2/s")
print(f"recoil part c20 {M*np.cos(2*theta):.5f}, c02 {M*c*c:.5f} nm2/s")
for mn in closed:
    print(f"c{mn[0]}{mn[1]}: one {measured_one[mn]:.5f}, "
          f"two {abs(measured_two[mn]) if sum(mn) % 2 else measured_two[mn]:.5f}"
          f" nm^{sum(mn)}/s")
print("orders 1-5, beams at 25 and 205 deg (units nm^order/s):")
print(f"  largest odd coefficient, one beam {largest_odd_single:.4f}")
print(f"  largest odd coefficient, two beams {largest_odd_double:.1e}")
print(f"  largest change of an even one {largest_even_change:.1e}")
print(f"c20 shift, mesh 0.3 to 0.2 nm: {mesh_shift:.1e} nm2/s")
print(f"selected k {k_best:.5f} /nm, wavelength {wavelength:.2f} nm")
print(f"long-wave estimate of wavelength {long_wave:.2f} nm")
print(f"growth rate, one or two beams {growth(k_best):.6f} /s")
print(f"one-beam phase velocity {phase_speed:.5f} nm/s")
print(f"exposure {duration:.0f} s, time integration:")
print(f"  amplitude gain: one {abs(gain_one):.4f}, two {abs(gain_two):.4f}")
print(f"  crest shift: one {shift_one:.3f}, two {abs(shift_two):.3f} nm")
print(f"  gain shift on halving time step {time_shift:.1e}")
print(f"beams 90 deg apart: c10 {quarter10:.5f} nm/s")
print(f"beams 90 deg apart: c20 {quarter20:.5f} nm2/s")
print(f"52:48 flux split: residual c10 {uneven:.6f} nm/s")
print(f"2 deg azimuth error: residual drift {crooked_drift:.6f} nm/s")
print(f"1 deg target tilt: c10 in untilted axes {tilt_drift:.6f} nm/s")
print(f"1 nm amplitude: drive without viscosity {100*drive_change:.2f} % off")
print(f"shadowing starts at amplitude {shadow_amplitude:.2f} nm")
print(f"cascade time (rough) {cascade_time:.0e} s, overlap {overlap:.1e}")
print(f"finite-depth / thin-film relaxation {film_ratio:.3f}")
print(f"local growth peak, finite-depth flow {2*np.pi/deep.x:.2f} nm")
print(f"diffusion inputs (rough): {barrier_eV:.1f} eV, {prefactor:.0e} nm2/s")
print(f"thermal / viscous smoothing at {temperature:.0f} K: {thermal_B/B:.1e}")
print("finished without a failed check")
```

It prints:

```
ion energy 1000 eV, polar angle 65 deg
total flux 3.0 /nm2/s = 48.1 uA/cm2
atomic volume 0.020 nm3, yield 2.0
depth a 2.5, alpha 1.5, beta 1.2 nm
summed recoil shift 10.0 nm
tension 1.3 N/m, viscosity 6.0e+08 Pa s
film thickness 2.0 nm, B 5.7778 nm4/s
P 0.1200 nm3/(nm2 s), J*Omega*delta 0.6000 nm2/s
D 1.5847 nm2, mu 2.0589 nm, w^2 2.0446 nm2
flat erosion speed: one 0.05071, two 0.05071 nm/s
erosion-only c20 0.09724, c02 -0.02435 nm2/s
recoil part c20 -0.38567, c02 0.10716 nm2/s
c10: one -0.02921, two 0.00000 nm^1/s
c20: one -0.28843, two -0.28843 nm^2/s
c02: one 0.08282, two 0.08282 nm^2/s
c30: one -0.19015, two 0.00000 nm^3/s
c12: one -0.02103, two 0.00000 nm^3/s
orders 1-5, beams at 25 and 205 deg (units nm^order/s):
  largest odd coefficient, one beam 0.3142
  largest odd coefficient, two beams 5.2e-13
  largest change of an even one 6.9e-13
c20 shift, mesh 0.3 to 0.2 nm: 2.4e-12 nm2/s
selected k 0.16119 /nm, wavelength 38.98 nm
long-wave estimate of wavelength 39.77 nm
growth rate, one or two beams 0.003749 /s
one-beam phase velocity 0.02443 nm/s
exposure 300 s, time integration:
  amplitude gain: one 3.0792, two 3.0792
  crest shift: one 7.329, two 0.000 nm
  gain shift on halving time step 3.3e-11
beams 90 deg apart: c10 -0.01461 nm/s
beams 90 deg apart: c20 -0.10280 nm2/s
52:48 flux split: residual c10 -0.001168 nm/s
2 deg azimuth error: residual drift 0.000510 nm/s
1 deg target tilt: c10 in untilted axes 0.005086 nm/s
1 nm amplitude: drive without viscosity -4.83 % off
shadowing starts at amplitude 2.89 nm
cascade time (rough) 1e-11 s, overlap 6.2e-10
finite-depth / thin-film relaxation 0.843
local growth peak, finite-depth flow 32.46 nm
diffusion inputs (rough): 1.0 eV, 1e+11 nm2/s
thermal / viscous smoothing at 300 K: 4.7e-07
finished without a failed check
```
